# Clamped-ion elastic tensor in PAW from strain derivatives of the metric, part 2

We seek the clamped-ion elastic tensors of a PAW insulator, in Hartree atomic units. The cell is \(h=(1+\eta)h_0\), \(\Omega=|\det h|\), with symmetric strain \(\eta=\sum_ae_aB_a\) in Voigt order \(xx,yy,zz,yz,xz,xy\); \(B_1\) has 1 at \(xx\), \(B_4\) has \(\tfrac12\) at \(yz\) and \(zy\). Superscripts \(a,b\) are strain derivatives; \(A_{ab}=B_aB_b+B_bB_a\), \(u_a=\mathrm{tr}B_a\), \(u_{ab}=-\mathrm{tr}B_aB_b\). Reduced ion positions, \(k\) and the integers \(m\) in \(K=b(k+m)\), \(b=2\pi h^{-T}\), are fixed. The energy depends on \(\Xi=h^Th\) alone:
\[ E=\mathrm{tr}(TP)+U(N,\eta)+E^{\rm at}(\rho)+E_{\rm rs},\qquad c_m^\dagger Sc_n=\delta_{mn},\qquad S=1+pqp^\dagger . \]
Here \(T=\tfrac12K^2\), \(P=f\sum_nc_nc_n^\dagger\) (equal occupations \(f\)), \(p\) holds the projectors, \(\rho=\mathrm{Re}\,(p^\dagger Pp)\), and \(N=\tilde N+\rho{:}Q\) is the smooth plus compensation density, with \(Q(0)=q\). \(U\) is the Hartree, local and exchange-correlation energy; \(E_{\rm rs}\) restores point-ion repulsion. Write \(X_{mn}=c_m^\dagger Xc_n\), \(X{:}Y=\sum_{ij}X_{ij}Y_{ij}\), \(X\cdot Y=\sum_mX(m)^*Y(m)\), \(v=\partial U/\partial N\), \(\mathcal K=\partial v/\partial N\), \(D^{\rm at}=\partial E^{\rm at}/\partial\rho\), \(\mathcal E=\partial^2E^{\rm at}/\partial\rho\,\partial\rho\), \(\hat v_{KK'}=v(K-K')\).

Earlier results, with \(|_c\) meaning fixed coefficients, \(\delta v^a=v^a+\mathcal KN^a\), and \(\Lambda_{mn}=\varepsilon_n\delta_{mn}\) at \(\eta=0\):
\[ H=T+\hat v+pDp^\dagger,\qquad D_{ij}=v\cdot Q_{ij}+D^{\rm at}_{ij},\qquad Hc_n=\sum_mSc_m\Lambda_{mn}, \]
\[ E^a=E^a|_c-\mathrm{tr}(S^aW),\qquad W=f\sum_{mn}c_m\Lambda_{mn}c_n^\dagger,\qquad \sigma_a=E^a/\Omega=\mathrm{tr}(B_a\sigma), \]
\[ N^a(0)=\mathrm{tr}(PS^a)=f\sum_nS^a_{nn},\qquad N^{ab}(0)=f\sum_nS^{ab}_{nn}, \]
\[ E^{ab}|_c=\mathrm{tr}(T^{ab}P)+U^{ab}+E^{ab}_{\rm rs}+\big[v^a\cdot N^b+v^b\cdot N^a+N^a\cdot\mathcal KN^b+v\cdot N^{ab}\big]+\big[D^{\rm at}{:}\rho^{ab}+\rho^a{:}\mathcal E\rho^b\big], \]
\[ H^a_{\rm fr}=T^a+\widehat{\delta v^a}+pD^ap^\dagger+p^aDp^\dagger+pDp^{a\dagger},\qquad D^a_{ij}=\delta v^a\cdot Q_{ij}+v\cdot Q^a_{ij}+(\mathcal E\rho^a)_{ij}. \]
The brackets are the compensation and on-site terms; \(\delta E^a|_c=\mathrm{tr}(H^a_{\rm fr}\delta P)\).

The numerical model has Gaussian ion charges (width \(r_Z\)), one \(s\) and three \(p\) projectors (width \(r_p\)), \(q=\mathrm{diag}(q_s,q_p,q_p,q_p)\), and compensation charges of width \(r_Q\) with dipole \(\mu\) and quadrupole \(\theta\). The triclinic test cell has \(k\neq0\) and atoms off symmetry sites.

Part (g) asks for the part of \(x_n^b=dc_n/de_b\) inside the occupied space, the equation for the part outside it, and \(\Lambda^b_{mn}\), where \(P^b=f\sum_n(x_n^bc_n^\dagger+c_nx_n^{b\dagger})\).

**Solution.** Write \(x_n^b=x_n^{b\perp}+\sum_mc_mY_{mn}\) with \(c_m^\dagger Sx_n^{b\perp}=0\). Then \(c_m^\dagger Sx_n^b=Y_{mn}\), and the derivative of the constraint reads \(Y+Y^\dagger=-S^b\) on the occupied block. The parallel part enters the density matrix as \(f\sum_{mn}c_m(Y+Y^\dagger)_{mn}c_n^\dagger=-f\sum_{mn}c_mS^b_{mn}c_n^\dagger\), where equal occupations allowed \(f\) to be taken out. The anti-Hermitian part of \(Y\) cancels from \(P^b\); it is a unitary mixing of occupied bands and is set to zero:
\[ x_n^b=x_n^{b\perp}+x_n^{b\parallel},\qquad x_n^{b\parallel}=-\tfrac12\sum_mc_mS^b_{mn}. \]
The parallel part changes the electron count by \(\mathrm{tr}(P^bS)=-f\sum_nS^b_{nn}\), which cancels the frozen change \(N^b(0)=f\sum_nS^b_{nn}\) of part (c).

A change \(\delta P\) at fixed strain gives \(\delta\rho=\mathrm{Re}(p^\dagger\delta Pp)\), \(\delta N=\tilde N[\delta P]+\delta\rho{:}Q\), and changes \(H\) by
\[ \mathfrak K[\delta P]=\widehat{\mathcal K\delta N}+p\,\big[(\mathcal K\delta N)\cdot Q+\mathcal E\,\delta\rho\big]\,p^\dagger . \]
Its trace with another change is \(\mathrm{tr}(\delta P'\mathfrak K[\delta P])=\delta N'\cdot\mathcal K\delta N+\delta\rho'{:}\mathcal E\delta\rho\), which is symmetric. The total first-order Hamiltonian is \(H^b=H^b_{\rm fr}+\mathfrak K[P^b]\).

Differentiating \(Hc_n=\sum_mSc_m\Lambda_{mn}\) at \(\eta=0\),
\[ (H-\varepsilon_nS)\,x_n^b+(H^b-\varepsilon_nS^b)\,c_n=\sum_mSc_m\Lambda^b_{mn}. \]
Let \(P_c=1-\sum_mc_mc_m^\dagger S\) be the projector on the empty space. Its adjoint obeys \(P_c^\dagger Sc_m=Sc_m-Sc_m=0\). It removes the right side, and also \((H-\varepsilon_nS)c_m=(\varepsilon_m-\varepsilon_n)Sc_m\), the contribution of the parallel part. What remains is the Sternheimer equation
\[ P_c^\dagger(H-\varepsilon_nS)\,x_n^{b\perp}=-P_c^\dagger(H^b-\varepsilon_nS^b)\,c_n . \]
In the \(S\)-orthonormal basis of empty eigenvectors \(H-\varepsilon_nS\) is diagonal with entries \(\varepsilon_c-\varepsilon_n\), no smaller than the gap, so it can be inverted. The equation is self-consistent through \(P^b\), which includes the known parallel part. Multiplying the differentiated equation by \(c_m^\dagger\) and using \(c_m^\dagger(H-\varepsilon_nS)=(\varepsilon_m-\varepsilon_n)c_m^\dagger S\),
\[ \Lambda^b_{mn}=H^b_{mn}-\varepsilon_nS^b_{mn}-\tfrac12(\varepsilon_m-\varepsilon_n)S^b_{mn}=H^b_{mn}-\tfrac12(\varepsilon_m+\varepsilon_n)S^b_{mn}. \]
No difference of occupied eigenvalues appears in a denominator, so degenerate valence bands need no special care. In the triclinic cell the elements of \(P^b\) match central differences of self-consistent density matrices within \(4\times10^{-7}\).

### (h) The second derivative of the energy

Derive \(E^{ab}\) by differentiating the formula for \(E^a\), derive a form that is symmetric in \(a,b\), and find how the error of that form depends on an error in \(x^\perp\).

**Solution.** The formula for \(E^a\) holds at every strain and in any occupied basis, so it can be differentiated along the path of part (g):
\[ E^{ab}=E^{ab}|_c+\mathrm{tr}(H^a_{\rm fr}P^b)-\mathrm{tr}(S^{ab}W)-\mathrm{tr}(S^aW^b). \]
The product rule on \(W\), with \(\Lambda\) diagonal at \(\eta=0\), gives \(W^b=f\sum_n\varepsilon_n(x_n^bc_n^\dagger+c_nx_n^{b\dagger})+f\sum_{mn}c_m\Lambda^b_{mn}c_n^\dagger\). For Hermitian \(X\), \(\mathrm{tr}[X(xc^\dagger+cx^\dagger)]=2\,\mathrm{Re}\,x^\dagger Xc\). Combining the second term with the first part of \(W^b\),
\[ E^{ab}=E^{ab}|_c-f\sum_n\varepsilon_nS^{ab}_{nn}+2f\,\mathrm{Re}\sum_nx_n^{b\dagger}(H^a_{\rm fr}-\varepsilon_nS^a)c_n-f\sum_{mn}\Lambda^b_{mn}S^a_{nm}. \]
The clamped-ion tensor for the strain \(\eta\) is \(C^\eta_{ab}=E^{ab}/\Omega\). The operator in the third term is the frozen \(H^a_{\rm fr}\); self-consistency is carried by \(x^b\) and \(\Lambda^b\). The overlap enters in four places: \(S^{ab}\), the source \(-\varepsilon_nS^a\), the parallel part of \(x^b\), and the last term. All four vanish for \(q=0\).

For the symmetric form take \(L=E-f\sum_n\varepsilon_n(c_n^\dagger Sc_n-1)\) with the \(\varepsilon_n\) fixed at their unstrained values. \(L\) equals \(E\) along the true path, where the constraint holds, and its gradient in \(c_n^\dagger\) at \(\eta=0\) is \(f(H-\varepsilon_nS)c_n=0\), so second-order orbitals drop out of its second derivative. The explicit part is \(L^{ab}=E^{ab}|_c-f\sum\varepsilon_nS^{ab}_{nn}\). Each mixed part, one strain derivative and one orbital change, is \(2f\,\mathrm{Re}\sum x_n^{b\dagger}(H^a_{\rm fr}-\varepsilon_nS^a)c_n\) or the same with \(a\leftrightarrow b\). The part with two orbital changes has two sources: the piece \(f\sum(x^a_nx^{b\dagger}_n+x^b_nx_n^{a\dagger})\) of the second derivative of \(P\), traced with \(H\) and joined by the like piece of the constraint term, and the curvature of \(E\) in \(P\). Thus
\[ E^{ab}=L^{ab}+2f\,\mathrm{Re}\sum_n\Big[x_n^{a\dagger}(H^b_{\rm fr}-\varepsilon_nS^b)c_n+x_n^{b\dagger}(H^a_{\rm fr}-\varepsilon_nS^a)c_n+x_n^{a\dagger}(H-\varepsilon_nS)x_n^b\Big]+\mathrm{tr}(P^a\mathfrak K[P^b]). \]
Replace \(x_n^a\) by \(x_n^a+\delta_n\) with \(\delta_n=P_c\delta_n\), so that the constraint is kept, and let \(\delta P=f\sum(\delta_nc_n^\dagger+c_n\delta_n^\dagger)\). The change is \(2f\,\mathrm{Re}\sum\delta_n^\dagger[(H^b_{\rm fr}+\mathfrak K[P^b]-\varepsilon_nS^b)c_n+(H-\varepsilon_nS)x_n^b]\), which vanishes by the Sternheimer equation. For \(a=b\), with both factors changed, the expression is a quadratic polynomial in \(\delta\) without linear term, and the error is
\[ 2f\sum_n\delta_n^\dagger(H-\varepsilon_nS)\delta_n+\mathrm{tr}(\delta P\,\mathfrak K[\delta P]), \]
the curvature of the energy along an allowed orbital change, non-negative if the electronic state is a minimum. Doubling \(\delta\) multiplies it by four, and the numerical test gives 4.0000. In the triclinic cell, where the largest \(|E^{ab}|\) is 5.89 Ha, the unsymmetric form is symmetric within \(3\times10^{-12}\) Ha, agrees with the symmetric form within \(1\times10^{-10}\) Ha on four elements, and along two random strain directions gives 5.355702 and 4.620004 Ha, the same digits as five-point differences of self-consistent energies.

The result needs equal occupations and a gap. With unequal occupations, even fixed ones, \(Y-Y^\dagger\) no longer cancels from \(P^b\). Without a gap the argument for inverting the Sternheimer operator in part (g) is lost, and the occupations can respond to strain. It is the derivative at a fixed set of integer vectors \(m\); an energy computed at fixed cutoff gains or loses plane waves under strain and is a different function until the basis is converged. It assumes that the spheres do not come to overlap. If ions at force-free positions are allowed to relax by relative displacements \(\xi\) (one ion held fixed, which removes the uniform translations), the second-order energy gains \(\xi^T\Gamma e+\tfrac12\xi^T\Phi\xi\); for positive \(\Phi\) the minimum lies at \(\xi=-\Phi^{-1}\Gamma e\), and \(E^{ab}\) is lowered by \((\Gamma^T\Phi^{-1}\Gamma)_{ab}\). That term is outside the clamped-ion tensor.

### (i) The zero of the potential

The Hartree term omits \(m=0\), although \(N(0)\) varies at fixed \(c\). Add \(\alpha N(0)\), with constant \(\alpha\), to \(U\) and find how each term of the unsymmetric formula changes.

**Solution.** On the constraint surface \(N(0)=\mathrm{tr}(PS)\) is the electron number, so the ground-state energy shifts by a constant and \(E^{ab}\) cannot change. The same holds for any term that is constant on that surface, which is why the treatment of the \(m=0\) Hartree term off the surface is immaterial. Term by term, \(v(0)\to v(0)+\alpha\) and, since \(Q(0)=q\), \(D\to D+\alpha q\). Hence \(H\to H+\alpha(1+pqp^\dagger)=H+\alpha S\): the \(c_n\) stay and \(\varepsilon_n\to\varepsilon_n+\alpha\). In \(H^a_{\rm fr}\), \(\delta v^a\) is unchanged, \(D^a\) is unchanged because \(Q^a(0)=0\), and \(p^aDp^\dagger+pDp^{a\dagger}\) gains \(\alpha S^a\). The combinations \(H-\varepsilon_nS\), \(H^a_{\rm fr}-\varepsilon_nS^a\) and \(H^b_{mn}-\tfrac12(\varepsilon_m+\varepsilon_n)S^b_{mn}\) are therefore invariant, and so are \(x^b\), the third term and the fourth. The compensation term gains \(\alpha N^{ab}(0)=\alpha f\sum_nS^{ab}_{nn}\) through \(v\cdot N^{ab}\), and the term \(-f\sum\varepsilon_nS^{ab}_{nn}\) loses the same amount. These two terms have no separate meaning. If the derivatives of \(S\) are dropped, nothing cancels the shift of \(v\cdot N^{ab}\) or of \(H^a_{\rm fr}\), and the result depends on \(\alpha\). With all terms kept, \(\alpha=0.5\) Ha changes the triclinic \(E^{ab}\) by less than \(4\times10^{-10}\) Ha.

### (j) Three tensors at nonzero stress

Relate \(C^\eta\) to the second derivative \(C^L\) of \(E/\Omega_0\) with respect to the strain in which \(\Xi\) is linear, and to the coefficients \(C^\sigma_{ab}=\partial\sigma_a/\partial e_b\), where \(\sigma\) is the stress evaluated in the strained cell. Specialize to a cubic crystal under pressure \(\Pi\).

**Solution.** The metric is \(\Xi=h_0^T(1+2\lambda)h_0\) with the Lagrangian strain \(\lambda=\eta+\tfrac12\eta^2\), so \(\Xi\) is linear in \(\lambda\), and \(E\) is a function of \(\lambda\). With Voigt components \(\lambda=\sum\lambda_aB_a\),
\[ E/\Omega_0=E_0/\Omega_0+\mathrm{tr}(\sigma\lambda)+\tfrac12\sum_{ab}C^L_{ab}\lambda_a\lambda_b+\dots \]
The linear coefficient is \(\sigma\) because \(\lambda=\eta\) to first order. Inserting \(\lambda(\eta)\), the second-order terms are \(\tfrac12\mathrm{tr}(\sigma\eta^2)+\tfrac12\sum C^L_{ab}e_ae_b\), and \(\partial_a\partial_b\eta^2=A_{ab}\) gives
\[ C^\eta_{ab}=C^L_{ab}+\Delta_{ab},\qquad \Delta_{ab}=\tfrac12\mathrm{tr}(\sigma A_{ab}). \]
For the stress in the strained cell, let \(F=1+\eta\) and apply a further small symmetric strain \(\eta'\) to \(Fh_0\). Then \(1+2\lambda=F(1+\eta')^2F\) and \(\delta\lambda=F\eta'F\). Let \(\tau\) be the tensor with \(\delta E=\Omega_0\mathrm{tr}(\tau\,\delta\lambda)\); its Voigt components are \(\mathrm{tr}(B_a\tau)=\sigma_a+\sum_bC^L_{ab}\lambda_b\). Equating \(\delta E=\Omega_0\mathrm{tr}(F\tau F\eta')\) with \(\Omega\,\mathrm{tr}(\sigma'\eta')\) gives \(\sigma'=(\Omega_0/\Omega)F\tau F\). To first order \(\Omega_0/\Omega=1-\mathrm{tr}\,\eta\), so \(\sigma'-\sigma=(\tau-\sigma)+\eta\sigma+\sigma\eta-\sigma\,\mathrm{tr}\,\eta\). Tracing with \(B_a\), differentiating by \(e_b\), and using \(\mathrm{tr}[B_a(B_b\sigma+\sigma B_b)]=\mathrm{tr}(\sigma A_{ab})\),
\[ C^\sigma_{ab}=C^L_{ab}+2\Delta_{ab}-\sigma_au_b=C^\eta_{ab}+\Delta_{ab}-\sigma_au_b . \]
The three tensors coincide at \(\sigma=0\). The last term makes \(C^\sigma\) unsymmetric unless \(\sigma_a\propto u_a\). In the triclinic cell a path built from the metric alone, with \(h\) taken as the Cholesky factor of \(\Xi(\lambda)\), has curvature 5.886989 Ha by finite differences and by \(\Omega C^L\). Differences of the stress match \(C^\sigma\) within \(1\times10^{-6}\) of \(\max|C^\eta|\), while \(C^\sigma-C^\eta\) reaches 0.27 of it.

For \(\sigma=-\Pi\,1\), \(\sigma_a=-\Pi u_a\) and \(\Delta_{ab}=-\Pi\,\mathrm{tr}B_aB_b=\Pi u_{ab}\). The traces are \(\mathrm{tr}B_1^2=1\), \(\mathrm{tr}B_1B_2=0\), \(\mathrm{tr}B_4^2=\tfrac14+\tfrac14=\tfrac12\), and \(u_1=u_2=1\), \(u_4=0\). Therefore
\[ C^L_{11}=C^\eta_{11}+\Pi,\quad C^L_{12}=C^\eta_{12},\quad C^L_{44}=C^\eta_{44}+\tfrac12\Pi, \]
\[ C^\sigma_{11}=C^\eta_{11},\quad C^\sigma_{12}=C^\eta_{12}+\Pi,\quad C^\sigma_{44}=C^\eta_{44}-\tfrac12\Pi . \]
In this case \(C^\sigma_{ab}=C^\eta_{ab}+\Pi(u_{ab}+u_au_b)=(E+\Pi\Omega)^{ab}/\Omega\), so \(C^\sigma\) is the curvature of the enthalpy and decides stability against clamped-ion strain at constant pressure.

### (k) A cubic model crystal

Take a CsCl-type cell with \(a=6\) bohr (\(\Omega=216\) bohr³). The ions have charges 7 (at the origin, with projectors) and 1 (at the body centre, local), \(r_Z=1.0\) bohr, Gaussian cores of 0.5 e and width 1.0 bohr, and Gaussian local potentials of heights 0.3 and 2.0 Ha and widths 0.8 and 1.2 bohr. Further \(r_p=r_Q=1.0\) bohr, \(q_s=0.2\), \(q_p=0.15\), \(\mu=0.3\) bohr, \(\theta=0.4\) bohr², and \(e_{xc}\) is Dirac exchange. The on-site energy, with \(t=\mathrm{tr}\rho\) and \(\bar\rho\) the traceless part of the \(pp\) block, is
\[ E^{\rm at}=D_s\rho_{ss}+D_p\sum_\alpha\rho_{\alpha\alpha}+\tfrac12J_0t^2+2J_1\sum_\alpha\rho_{s\alpha}^2+\tfrac12J_2\,\bar\rho{:}\bar\rho+\tfrac16J_3t^3, \]
with \(D_s=0.3\), \(D_p=-0.4\), \(J_0,\dots,J_3=0.02,\,0.05,\,0.05,\,0.005\) Ha. Four bands with \(f=2\) are occupied at Γ, in 81 plane waves on a \(9^3\) grid. Evaluate the pressure and the three tensors, and find what is lost by dropping the derivatives of \(S\) or of \(Q\).

**Solution.** These are round model parameters. The Gaussians are not confined to spheres and neither basis nor \(k\) sampling is converged, so the numbers describe this discrete model and no material. Six decimals are kept where two routes to the same model number are compared.

The occupied levels are \(-0.0663\) Ha and a triplet at \(0.0882\) Ha, and the gap at Γ, the only point sampled, is \(0.4377-0.0882=0.3495\) Ha. The occupancies are \(\rho_{ss}=0.8573\) and \(\rho_{\alpha\alpha}=1.4718\), so the compensation charge is \(0.2\times0.8573+0.15\times3\times1.4718=0.834\) e of the eight electrons. For strain 1 at fixed \(c\) the diagonal of \(\rho^a\) is \((-0.5823,-0.6539,-0.5096,-0.5096)\), and
\[ N^a(0)=0.2\,(-0.5823)+0.15\,(-0.6539-2\times0.5096)=-0.367\ \mathrm e , \]
the loss of charge per unit strain that \(x^\parallel\) restores. The first derivative is \(-1.867584\) Ha, analytically and by finite differences, so \(\Pi=1.8676/216=8.646\times10^{-3}\) Ha/bohr³, or 254 GPa. The chosen cell is far from equilibrium, which makes the three tensors differ strongly.

The terms of the unsymmetric formula are, in Ha:

| term | 11 | 12 | 44 |
|---|---|---|---|
| kinetic | 8.659 | 0.000 | 4.330 |
| \(U^{ab}+E_{\rm rs}^{ab}\) | 5.094 | 2.488 | 2.345 |
| compensation | 0.163 | 0.318 | 0.150 |
| on-site | 1.812 | 0.265 | 0.567 |
| \(-\varepsilon S^{ab}\) | 0.082 | −0.004 | 0.031 |
| \(x^\perp\) | −8.682 | 1.295 | −3.916 |
| \(x^\parallel\) | −0.237 | −0.229 | 0.009 |
| \(-\Lambda^bS^a\) | −0.147 | −0.133 | 0.003 |
| total | 6.744 | 4.000 | 3.519 |

The totals 6.744027, 3.999669 and 3.518817 Ha agree in all printed digits with five-point differences of the energy. The kinetic row follows from \(T^{ab}=\tfrac32K^TA_{ab}K\): \(T^{11}=3K_x^2\), \(T^{12}=0\) since \(B_1B_2=0\), and \(T^{44}=\tfrac34(K_y^2+K_z^2)\), whose cubic average is \(\tfrac32K_x^2\), half of \(T^{11}\), as \(8.659/2=4.330\) confirms. In the 11 and 44 columns the \(x^\perp\) term is close to the kinetic term with opposite sign. The two magnitudes differ by 0.3 % of the kinetic term in the 11 column and by 10 % of it in the 44 column.

Dividing by the volume, \(C^\eta_{11}=6.7440/216=3.122\times10^{-2}\), \(C^\eta_{12}=1.852\times10^{-2}\) and \(C^\eta_{44}=1.629\times10^{-2}\) Ha/bohr³. In units of \(10^{-2}\) Ha/bohr³, part (j) gives \(C^L_{11}=3.122+0.865=3.987\), \(C^L_{44}=1.629+0.432=2.061\), \(C^\sigma_{12}=1.852+0.865=2.716\) (from unrounded values) and \(C^\sigma_{44}=1.629-0.432=1.197\). With 1 Ha/bohr³ = 29421 GPa the triples (11, 12, 44) are
\[ C^\eta=(919,\,545,\,479),\qquad C^L=(1173,\,545,\,606),\qquad C^\sigma=(919,\,799,\,352)\ \mathrm{GPa}. \]
The eigenvalues of a cubic \(C^\sigma\) are \(C_{11}+2C_{12}\), \(C_{11}-C_{12}\) and \(C_{44}\), here 2517, 119 and 352 GPa, all positive, so the model as sampled here (Γ only, 81 plane waves) is stable against clamped-ion strain at this pressure. The sign of the smallest eigenvalue is not a converged property: 179 plane waves at Γ move it from 119 to about 100 GPa, and the four points \((\pm\tfrac14,\pm\tfrac14,\pm\tfrac14)\) modulo time reversal, at the same cutoff, lower the pressure to about 176 GPa and turn it to about \(-94\) GPa. The tetragonal value read from \(C^\eta\) would be \(919-545=374\) GPa, about three times the enthalpy curvature. Both sites are inversion centres, and a strain preserves inversion, so it produces no force and \(\Gamma=0\): the clamped-ion and relaxed-ion tensors coincide for this structure.

Setting \(S^a=S^{ab}=0\) gives 7.056, 4.260 and 3.556 Ha, too high by 4.6 %, 6.5 % and 1.0 % of the full values. With the potential shifted by \(\alpha=0.5\) Ha the full totals are unchanged, while the truncated ones move to 7.410, 4.183 and 3.812 Ha, errors of 9.9 %, 4.6 % and 8.3 %. The shift raises the 11 element of \(-\varepsilon S^{ab}\) from 0.082 to 0.425 Ha, so by part (i) \(f\sum_nS^{11}_{nn}=-0.343/0.5=-0.686\) and the compensation term falls by 0.343 Ha. The truncated 11 value rises by \(7.410-7.056=0.354\) Ha, so its \(x^\perp\) term, driven by the uncancelled \(\alpha S^a\) in the source, rises by \(0.354+0.343=0.697\) Ha. Setting \(Q^a=Q^{ab}=0\) while keeping \(\rho^a\) and \(\rho^{ab}\) gives 6.701, 3.949 and 3.475 Ha, too low by 0.6 %, 1.3 % and 1.2 % of the full values in this model.

## Calculated quantities

```
rotated cell: |dS| 2.2e-16, |dNhat| 5.7e-16, |dE| 3.6e-15 Ha, |dp| 0.269
triclinic max|E^ab| 5.8942 Ha, asymmetry 2.9e-12 Ha, variational diff 8.1e-11 Ha
variational error ratio on doubling the orbital error 4.0000
random strain: E' 1.2877370 fd 1.2877370; E'' 5.355702 fd 5.355702 Ha
random strain: E' 1.1464347 fd 1.1464347; E'' 4.620004 fd 4.620004 Ha
Lagrangian path from metric: E'' 5.886989 fd 5.886989 Ha
fd errors: S^a 2.8e-08, Q^a 1.0e-07, P^b 4.0e-07
dsigma/de: rel. fd error 9.4e-07, rel. size of stress correction 0.270
shift 0.5 Ha: change of E^ab 3.1e-10 Ha
cubic: a 6.0 bohr, Omega 216.0 bohr^3, 81 PW, grid 9^3, Gamma
Z 7.0,1.0 width 1.0 bohr; core 0.5,0.5 e width 1.0 bohr
vbar 0.3,2.0 Ha, widths 0.8,1.2 bohr; r_p 1.0 bohr; sigma_Q 1.0 bohr
q_s 0.2, q_p 0.15, mu 0.3 bohr, theta 0.4 bohr^2
D0 0.3,-0.4 Ha; J0..J3 0.02,0.05,0.05,0.005 Ha
E -12.413382 Ha; eps [-0.06627  0.08822  0.08822  0.08822  0.43769] Ha
gap 0.34947 Ha; min n 0.00580 bohr^-3
rho diag [0.85727 1.47176 1.47176 1.47176] ; Nhat(0) 0.83375 e
rho^1 diag at fixed c [-0.58225 -0.65389 -0.50964 -0.50964] ; N^1(0) -0.36742 e
terms of E^ab            11         12         44
kinetic               8.65906    0.00000    4.32953 Ha
U^ab+Ers^ab           5.09356    2.48823    2.34512 Ha
compensation          0.16310    0.31790    0.15031 Ha
on-site               1.81217    0.26464    0.56677 Ha
-eps S^ab             0.08230   -0.00404    0.03096 Ha
x_perp               -8.68184    1.29505   -3.91615 Ha
x_parallel           -0.23716   -0.22930    0.00920 Ha
-Lam^b S^a           -0.14716   -0.13281    0.00308 Ha
total                6.744027   3.999669   3.518817 Ha
finite difference    6.744027   3.999669   3.518817 Ha
shifted total        6.744027   3.999669   3.518817 Ha
shifted -eps S^ab     0.42530   -0.09564    0.19646 Ha
no S^a,S^ab           7.05594    4.26028    3.55575 Ha
no S, shifted         7.41024    4.18327    3.81175 Ha
no Q^a,Q^ab           6.70120    3.94949    3.47549 Ha
E^1 -1.867584 Ha, fd -1.867584 Ha
pressure 8.6462e-03 Ha/bohr^3 = 254.38 GPa (1 Ha/bohr^3 = 29421.0 GPa)
C^eta               3.1222e-02  1.8517e-02  1.6291e-02 Ha/bohr^3
C^eta                  918.59     544.79     479.29 GPa
C^L                 3.9869e-02  1.8517e-02  2.0614e-02 Ha/bohr^3
C^L                   1172.97     544.79     606.48 GPa
dsigma/de           3.1222e-02  2.7163e-02  1.1968e-02 Ha/bohr^3
dsigma/de              918.59     799.17     352.10 GPa
```
